Equivalent recovery times at two temperatures for Arrhenius trap emission

**Problem**

An n-channel transistor with a HfO₂/SiO₂ gate stack has been held at positive gate bias. Electrons have been captured by traps in the oxide and have raised the threshold voltage. The bias is then lowered and the traps empty. A trap with barrier E has the mean emission time

τ = τ₀ exp(E/kT), τ₀ = 10⁻¹³ s,

where k is the Boltzmann constant and T the absolute temperature.

(a) After a recovery time t, which barrier has τ = t? Call it the probed barrier E*.

(b) Show that 1 s of recovery at 400 K probes the same barrier as about 21500 s at 300 K. Is the ratio of the two times a fixed acceleration factor?

(c) The initial threshold shift is 50 mV, and the barriers are spread evenly from 0.6 to 1.4 eV. Compare the shifts left after the two recoveries. Are they equal?

(d) By how much does the equivalent time change if one of the temperatures is wrong by 1 K?

Assume that both recoveries start from the same filled traps, that temperature and gate bias are constant during each of them, that emitted electrons are not recaptured, and that E and τ₀ do not depend on temperature. Every trapped electron contributes equally to the threshold shift.

**Hints**

1. Write the rate equation for the probability f that a trap is still filled. What is f when t = τ?

2. The same trap has the same E at both temperatures. Eliminate E, not t.

3. For part (c), write f as a function of E − E* at fixed t. It is a smooth step. How does its width depend on temperature?

4. For part (d), differentiate ln t₂ rather than t₂. The result is then a relative change.

**Solution**

*(a) The probed barrier.* Without recapture, a filled trap empties at the constant rate 1/τ:

df/dt = −f/τ, f(0) = 1, so f = exp(−t/τ).

At t = τ a fraction 1/e, about 37 %, of such traps is still filled. Traps with much smaller barriers are empty by then, and traps with much larger barriers are still full. Setting τ = t and taking the logarithm gives

t = τ₀ exp(E*/kT),

E* = kT ln(t/τ₀).

The probed barrier moves upward with the logarithm of time, by kT ln 10 per decade. This is 79.4 meV at 400 K and 59.5 meV at 300 K. For t₁ = 1 s at T₁ = 400 K, with kT₁ = 34.47 meV,

ln(t₁/τ₀) = ln 10¹³ = 29.934,

E* = 0.03447 eV × 29.934 = 1.032 eV.

One second at 300 K reaches only 0.774 eV.

*(b) The equivalent time.* Let t₂ be the time at T₂ = 300 K that probes the same barrier. Equating the two expressions for E* and cancelling k gives

T₁ ln(t₁/τ₀) = T₂ ln(t₂/τ₀).

Division by T₂ and exponentiation yield

t₂ = τ₀ (t₁/τ₀)^(T₁/T₂).

With T₁/T₂ = 4/3 and t₁/τ₀ = 10¹³,

t₂ = 10⁻¹³ s × (10¹³)^(4/3) = 10^(−13 + 52/3) s = 10^(13/3) s ≈ 21500 s,

which is about 6 h. This is the required result. Direct numerical integration of the rate equation, for the trap that is 1/e filled after 1 s at 400 K, gives the same time at 300 K.

The ratio of the times is

t₂/t₁ = (t₁/τ₀)^(T₁/T₂ − 1),

which depends on t₁. Ten seconds at 400 K correspond to 4.64 × 10⁵ s at 300 K, a ratio of about 46400 instead of 21500. The reason becomes visible when the ratio is written with the barrier itself:

t₂/t₁ = exp[(E*/k)(1/T₂ − 1/T₁)].

A longer recovery probes a higher barrier, and emission over a higher barrier depends more strongly on temperature. Consequently one decade of time at 400 K corresponds to 4/3 of a decade at 300 K. The curve of the probed barrier E* against time is carried from one temperature to the other by stretching its logarithmic time axis about the point t = τ₀, not by shifting it. For the threshold shift this holds only approximately, as part (c) shows.

Two limits check the formula. For T₁ = T₂ it gives t₂ = t₁. For t₁ → τ₀ it gives t₂ → τ₀, because the probed barrier goes to zero and temperature no longer matters. The second limit is a property of the formula alone: an Arrhenius rate has a physical meaning only for E much larger than kT. Here E*/kT is about 30 at 400 K and 40 at 300 K.

*(c) The shifts that are left.* From part (a), t = τ₀ exp(E*/kT). Dividing by τ = τ₀ exp(E/kT) gives t/τ = exp[−(E − E*)/kT], and therefore

f(E) = exp{−exp[−(E − E*)/kT]}.

This is the emission front: f rises from 0 to 1 as E passes E*. The two recoveries have the same E*, but the front at 400 K is wider, because energies enter in units of kT.

The position of the front can also be described by the mean of E with the weight df/dE, which is a peak of unit area. Put u = exp[−(E − E*)/kT], so that E = E* − kT ln u and f = exp(−u). As E runs from −∞ to ∞, u runs from ∞ to 0, and the sign from reversing the limits cancels the minus sign in df = −exp(−u) du:

⟨E⟩ = ∫₀^∞ exp(−u) (E* − kT ln u) du = E* + γkT.

Here the integral of exp(−u) ln u equals −γ, where γ = 0.577 is Euler's constant. The integral of exp(−u) (ln u)² is γ² + π²/6, so the variance is (kT)² π²/6 and the standard deviation is πkT/√6. The numbers are

400 K: ⟨E⟩ = 1.0517 eV, standard deviation 44.2 meV,

300 K (at t₂): ⟨E⟩ = 1.0467 eV, standard deviation 33.2 meV.

Now let the barriers be spread evenly between E_L = 0.6 eV and E_H = 1.4 eV, with the initial shift V₀ = 50 mV. The shift left is V₀ times the average of f over the band:

V = V₀/(E_H − E_L) × ∫ f dE, taken from E_L to E_H.

Integration by parts gives

∫ f dE = E_H f(E_H) − E_L f(E_L) − ∫ E (df/dE) dE.

Both edges lie more than 10 kT from E*, so f(E_H) ≈ 1 and f(E_L) ≈ 0, and the last integral is ⟨E⟩ to very good accuracy. Hence

V = V₀ (E_H − E* − γkT)/(E_H − E_L).

The two recoveries leave

400 K, 1 s: V = 50 mV × (1.4 − 1.0517)/0.8 = 21.77 mV,

300 K, t₂: V = 50 mV × (1.4 − 1.0467)/0.8 = 22.08 mV.

Quadrature over the band gives the same two values. For comparison, 1 s at 300 K leaves 38.20 mV.

The shifts are nearly equal, but not quite. The difference of 0.31 mV comes from the term γkT, which is 5 meV larger at 400 K. The statement in part (b) is therefore about the barrier with τ = t, and not about the complete distribution of emptied traps. If equal recovered charge is required instead, the time t₂′ at 300 K follows from

kT₂ ln(t₂′/τ₀) + γkT₂ = kT₁ ln(t₁/τ₀) + γkT₁.

The first term on the right equals kT₂ ln(t₂/τ₀) by part (b). Moving it to the left and dividing by kT₂ gives

ln(t₂′/t₂) = γ(T₁/T₂ − 1),

t₂′ = 21544 s × exp(0.577/3) ≈ 26100 s.

The choice between these two meanings of "equivalent" changes the time by 21 %. In a plot against the logarithm of time this is less than a tenth of a decade.

*(d) Errors in temperature.* The logarithm of the result in part (b) is

ln t₂ = ln τ₀ + (T₁/T₂) ln(t₁/τ₀).

Its derivatives are

∂ ln t₂/∂T₁ = ln(t₁/τ₀)/T₂ = 29.934/(300 K) = 0.100 K⁻¹,

∂ ln t₂/∂T₂ = −(T₁/T₂²) ln(t₁/τ₀) = −ln(t₂/τ₀)/T₂ = −39.911/(300 K) = −0.133 K⁻¹.

In the second line the equality of barriers was used to replace T₁ ln(t₁/τ₀) by T₂ ln(t₂/τ₀). If the hot recovery is really at 401 K, the equivalent time rises to about 23800 s. If the cold one is at 301 K, it falls to about 18900 s. One kelvin thus matters by roughly 10 to 14 %, so quoting t₂ to more than two figures has a meaning only inside the model.

**Beside a real gate stack**

A HfO₂ layer on a SiO₂ interlayer of roughly 0.5 to 1 nm, a threshold shift of some tens of millivolts and temperatures up to about 400 K are roughly typical; the even spread of barriers is a simplification. The prefactor 10⁻¹³ s is of the order of one atomic vibration period. The assumption with the largest effect here is that this is the typical effective value for the traps; a spread around it that is symmetric in ln τ₀ and unrelated to E hardly changes the equal-charge time of part (c). Variation 1 shows that an interlayer can lower t₂ to a few thousand or a few hundred seconds. The barrier itself may also depend on temperature: if it falls by 0.3 meV per kelvin on heating, t₂ rises by a factor of 3.2. Three other effects are smaller:

- If electrons escape to a three-dimensional band with a constant capture cross section, the emission rate carries the thermal velocity, proportional to T^(1/2), times the effective density of states, proportional to T^(3/2). Then τ₀ varies as 1/T². With 10⁻¹³ s kept at 400 K, τ₀ is 16/9 times longer at 300 K, and t₂ becomes about 38300 s.
- If the oxide fields of the two recoveries differ by 0.1 MV/cm, a barrier whose top lies 0.5 nm from the trap changes by 5.0 meV. This changes the time at 300 K by a factor of 1.21, up or down.
- Without spin degeneracy, which can change the values by a factor of about two, a trap level 0.2 eV above the Fermi level keeps an equilibrium occupancy of 0.30 % at 400 K and 0.04 % at 300 K, so recapture is negligible for it. It is not negligible for levels within a few kT of the Fermi level.

Heating can replace waiting only if it neither creates nor removes traps. The formula also requires that emission while the temperature is changing be negligible; otherwise it must be included by integrating the rate over the temperature ramp.

**Variation 1: traps behind an interlayer**

*Question.* The electron must also tunnel through an interlayer of thickness d to reach the channel. The tunnel barrier is φ = 3.1 eV above the electron energy, and the mass is m = 0.5 electron masses. What becomes of t₂ for d = 0.5 nm and 1 nm?

*Solution.* Under the barrier the wave function decays as exp(−κx), with

κ = √(2mφ)/ħ = 6.38 nm⁻¹.

The probability of passing is proportional to the square of the amplitude, exp(−2κd). Treat this as a temperature-independent factor in the emission rate and leave out the factors of order one that multiply the exponential. The prefactor is then lengthened:

τ₀′ = τ₀ exp(2κd).

In part (b), t₂ is proportional to τ₀^(1 − T₁/T₂) = τ₀^(−1/3), so

t₂′ = t₂ exp(−2κd/3).

For d = 0.5 nm, τ₀′ = 5.9 × 10⁻¹¹ s and t₂′ ≈ 2600 s. For d = 1 nm, τ₀′ = 3.5 × 10⁻⁸ s and t₂′ ≈ 310 s.

These two times are estimates of the order of magnitude. The omitted factor, about 0.1 to 3 for free electrons in silicon, moves them by up to a factor of about two, and an oxide mass of 0.3 instead of 0.5 would give about 4200 s and 800 s.

A slower prefactor shortens the equivalent time. The traps that empty in 1 s at 400 K now have lower barriers, 0.81 eV and 0.59 eV instead of 1.03 eV, and their emission depends less on temperature. The figure of 21500 s therefore requires that 10⁻¹³ s be the effective prefactor, with any tunnelling factor already included. Measuring the emission time of one trap at several temperatures gives this effective prefactor, from the intercept of a straight line fitted to ln τ against 1/T. The intercept also absorbs any temperature dependence of τ₀ or E, so it need not equal a vibration period. With the lattice tunnelling of Variation 2 at 50 meV it is about 20 to 200 times the true prefactor and grows with the barrier, so the value found for one trap need not serve for the others.

**Variation 2: tunnelling of the lattice**

*Question.* The barrier E is the crossing point of two equal parabolas in a lattice coordinate, one for the filled and one for the empty trap, with minima at the same energy. The lattice may tunnel near the crossing instead of climbing to it. How does this change t₂ for phonon energies ħω of 20 and 50 meV?

*Solution.* Let the lattice have the vibrational energy Es², with 0 < s < 1. Reaching it costs the Boltzmann exponent Es²/kT. The rest of the way is tunnelled. Let M be the effective mass of the coordinate and a the distance from a minimum to the crossing, so that E = Mω²a²/2. With v the distance from the minimum in units of a, the tunnelling exponent is (2/ħ) times the integral of √(2ME(v² − s²)) a dv from s to 1, counted twice for the two sides. Since a√(2ME) = 2E/ω, the total exponent is

B(s) = Es²/kT + (8E/ħω) J(s),

J(s) = ∫ √(v² − s²) dv (from s to 1) = ½[√(1 − s²) − s² arccosh(1/s)].

The most probable path has the smallest B. Since dJ/ds = −s arccosh(1/s), the condition dB/ds = 0 reads

arccosh(1/s) = ħω/4kT ≡ x, so s = 1/cosh x and √(1 − s²) = tanh x.

Inserting this, the tunnelling part becomes (4E/ħω)(tanh x − s²x). Because 4x/ħω = 1/kT, its second term is −Es²/kT, which cancels the Boltzmann term:

B = (4E/ħω) tanh(ħω/4kT).

Writing B = E/kT_eff defines an effective temperature,

T_eff = (ħω/4k) coth(ħω/4kT),

which replaces T in part (b). For ħω much smaller than 4kT, coth x ≈ 1/x and T_eff → T, the Arrhenius law. In the opposite limit T_eff → ħω/4k at both temperatures, and t₂ → t₁: emission no longer depends on temperature.

For 20 meV the effective temperatures are 402.8 K and 303.7 K, and t₂ ≈ 17400 s. For 50 meV they are 417.4 K and 323.0 K. Their ratio is 1.292 instead of 1.333, and t₂ ≈ 6300 s. A change of 3 % in the ratio has this effect because it multiplies ln(t₁/τ₀) ≈ 30 in the exponent. The estimate keeps the leading exponent only. For weak electronic coupling to a single final state, the temperature dependence of the prefactor lowers these times by roughly another 15 %. For emission into a band the sum over final states raises them instead, by 11 to 14 % for a two-dimensional band and by about 30 % for a three-dimensional one. It also assumes equal minima, which imply a large lattice relaxation energy of 4E, more than 4 eV. In this case the Arrhenius result needs soft phonons. For unequal minima the size of the effect depends on the relaxation energy. At 50 meV it vanishes when the relaxation energy is close to the energy by which the emission goes uphill, both about 1 eV here, but it still lowers t₂ by about a third at 2 eV and by more than half at 3 eV. The numerical output lists the values of the leading estimate.

Computed results

```
Prefactor tau0: 1e-13 s
Hot recovery: 1 s at 400 K; cold: 300 K
kT at 400 K: 34.47 meV; at 300 K: 25.85 meV
ln(t1/tau0): 29.934; ln(t2/tau0): 39.911
Probed barrier, 1 s at 400 K: 1.0318 eV
Same from the rate equation: 1.0318 eV
Probed barrier, 1 s at 300 K: 0.7738 eV
Barrier step per decade, 400 K: 79.4 meV
Barrier step per decade, 300 K: 59.5 meV
Equivalent time at 300 K: 21544 s = 5.98 h
Same from the rate equation: 21544 s
Equivalent of 10 s at 400 K: 4.642e+05 s
Front at 400 K: mean 1.0517 eV, standard deviation 44.2 meV
Front at 300 K: mean 1.0467 eV, standard deviation 33.2 meV
Barrier band: 0.6 to 1.4 eV; initial shift 50 mV
Shift left, 1 s at 400 K: 21.77 mV
Shift left, t2 at 300 K: 22.08 mV
Shift left, 1 s at 300 K: 38.20 mV
Time at 300 K for equal charge, formula: 26115 s
Time at 300 K for equal charge, quadrature: 26114 s
d ln t2/dT1: 0.0998 1/K; d ln t2/dT2: -0.1330 1/K
t2 if hot run is at 401 K: 23805 s
t2 if cold run is at 301 K: 18869 s
Interlayer: barrier 3.1 eV, mass 0.5 m_e, kappa 6.38 1/nm
Interlayer 0.5 nm: prefactor 5.89e-11 s, barrier 0.812 eV, t2 2570 s
Interlayer 1.0 nm: prefactor 3.47e-08 s, barrier 0.592 eV, t2 307 s
Phonon 20 meV: effective T 402.8 K and 303.7 K, t2 17390 s
Phonon 50 meV: effective T 417.4 K and 323.0 K, t2 6273 s
Prefactor ~ 1/T^2: tau0(300 K) 1.78e-13 s, t2 38301 s
Field mismatch 0.1 MV/cm over 0.5 nm: 5.0 meV, time factor 1.213
Level 0.2 eV above Fermi level: occupancy 0.301 % at 400 K, 0.044 % at 300 K
```
